# Finite Ion Size and the High-Voltage Capacitance of a Double Layer: test program

```python
"""
Bikerman double layer: equal-size ions on a lattice, flat blocking electrode.
Result under test (V = diffuse-layer voltage, u = e V / kT, monovalent ions):
  C = (eps/lam) sinh(u) / (A sqrt((2/nu) ln A)),  A = 1 + 2 nu sinh(u/2)^2
  C -> sqrt(eps e / (2 a^3 (V - V0))),  V0 = (kT/e) ln(2/nu),  at high V
a = ion size, c0 = bulk concentration of each ion, nu = 2 a^3 c0,
lam = Debye length, eps = permittivity. SI units inside, usual units printed.
"""
from math import comb
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq, minimize_scalar

e, kB, eps0, NA = const.e, const.k, const.epsilon_0, const.N_A

# ---------- example inputs (rough values for an aqueous 1:1 salt) ----------
T = 298.15
eps_r = 78.5
a = 0.7e-9
molar = 0.1
V_ex = 0.5
eps_inner_low = 6.0      # rough permittivity of strongly oriented water
n_squared = 1.78         # rough optical permittivity of water
water_molar = 55.3       # mol/L
V_decomp = 1.2           # rough decomposition voltage of water

kT = kB * T
eps = eps_r * eps0
c0 = molar * 1e3 * NA
nu = 2 * a**3 * c0
lam = np.sqrt(eps * kT / (2 * e**2 * c0))
VT = kT / e
V0 = VT * np.log(2 / nu)
rho_max = e / a**3


# ---------- derived formulas ----------
def log_A(u, nu_):
    return np.log1p(2 * nu_ * np.sinh(u / 2)**2)


def field_formula(u, nu_):
    """Wall field in units kT/(e lam)."""
    return np.sqrt(2 / nu_ * log_A(u, nu_))


def cap_formula(u, nu_):
    """Capacitance in units eps/lam."""
    A = 1 + 2 * nu_ * np.sinh(u / 2)**2
    return np.sinh(u) / (A * field_formula(u, nu_))


def cap_shifted(V):
    return np.sqrt(eps * rho_max / (2 * (V - V0)))


def cap_leading(V):
    return np.sqrt(eps * rho_max / (2 * V))


# ---------- test: densities from explicit counting of lattice states ----------
def counted_occupancy(fug, u, sites=12):
    """Mean cation and anion occupancy per site, summed over all fillings."""
    total = plus = minus = 0.0
    for i in range(sites + 1):
        for j in range(sites + 1 - i):
            w = comb(sites, i) * comb(sites - i, j)
            w *= fug**(i + j) * np.exp(u * (j - i))
            total += w
            plus += i * w
            minus += j * w
    return plus / total / sites, minus / total / sites


for nu_t in (nu, 0.6):
    fug = brentq(lambda f: counted_occupancy(f, 0.0)[0] - nu_t / 2,
                 1e-6, 1e3, xtol=1e-15)
    for u_t in (0.7, 3.0, 6.0):
        p, m = counted_occupancy(fug, u_t)
        A_t = 1 + 2 * nu_t * np.sinh(u_t / 2)**2
        assert abs(p / (nu_t / 2 * np.exp(-u_t) / A_t) - 1) < 1e-8
        assert abs(m / (nu_t / 2 * np.exp(u_t) / A_t) - 1) < 1e-8


# ---------- Poisson equation integrated from the bulk to the wall ----------
def integrate_layer(u_wall, nu_, dense=False):
    inv_fug = 2 * (1 - nu_) / nu_

    def rhs(s, y):
        x = np.exp(-y[0])
        site_charge = -np.expm1(-2 * y[0]) / (inv_fug * x + 1 + x * x)
        return [y[1], site_charge / nu_]

    def at_wall(s, y):
        return y[0] - u_wall
    at_wall.terminal = True
    start = 1e-4
    sol = solve_ivp(rhs, (0, 2000), [start, start], method="DOP853",
                    rtol=1e-11, atol=1e-13, max_step=5.0,
                    events=at_wall, dense_output=dense)
    assert sol.status == 1
    return sol


def field_ode(u, nu_):
    return integrate_layer(u, nu_).y_events[0][0][1]


def cap_ode(u, nu_):
    h = 0.003 * u
    return (field_ode(u + h, nu_) - field_ode(u - h, nu_)) / (2 * h)


u_ex = V_ex / VT
for u_t, nu_t in ((1.0, nu), (4.0, nu), (u_ex, nu), (8.0, 0.5), (30.0, 1.0)):
    assert abs(field_ode(u_t, nu_t) / field_formula(u_t, nu_t) - 1) < 1e-6
    assert abs(cap_ode(u_t, nu_t) / cap_formula(u_t, nu_t) - 1) < 1e-4

# shifted high-voltage law against the integrated layer
C_ode_ex = cap_ode(u_ex, nu) * eps / lam
assert abs(C_ode_ex / cap_shifted(V_ex) - 1) < 1e-4

# exponent and prefactor far out, for several packings
u_far = 4e4
slope_far = np.log(cap_ode(u_far, nu) / cap_ode(1e4, nu)) / np.log(4)
assert abs(slope_far + 0.5) < 1e-3
for nu_t in (0.01, 0.5, 1.0):
    assert abs(cap_ode(u_far, nu_t) * np.sqrt(2 * nu_t * u_far) - 1) < 1e-3

# point-ion limit, and curvature at zero voltage
assert abs(cap_ode(3.0, 1e-7) / np.cosh(1.5) - 1) < 1e-4
mp.mp.dps = 50
for nu_t in (mp.mpf("0.04"), mp.mpf(1) / 3, mp.mpf("0.8")):
    u_s = mp.mpf("1e-6")
    A_s = 1 + 2 * nu_t * mp.sinh(u_s / 2)**2
    ratio = mp.sinh(u_s) / (A_s * mp.sqrt(2 / nu_t * mp.log(A_s)))
    assert abs((ratio - 1) / u_s**2 - (1 - 3 * nu_t) / 8) < 1e-9

# ---------- example: peak, charge, field, profile ----------
peak = minimize_scalar(lambda u: -cap_formula(u, nu), bounds=(0.1, 15),
                       method="bounded", options={"xatol": 1e-8})
V_peak, C_peak = peak.x * VT, -peak.fun * eps / lam
assert 0.2 < peak.x < 14 and C_peak > eps / lam


def sigma_of(V):
    return eps * VT / lam * field_formula(V / VT, nu)


sigma_ex = sigma_of(V_ex)
E_ex = sigma_ex / eps
H = sigma_ex / rho_max
assert abs(rho_max * H**2 / (2 * eps) / (V_ex - V0) - 1) < 1e-5
pressure_ex = kT / a**3 * log_A(u_ex, nu)

layer = integrate_layer(u_ex, nu, dense=True)
s_wall = layer.t_events[0][0]
profile = []
for frac in (0.0, 0.5, 1.0, 1.5, 2.0):
    u_x = layer.sol(s_wall - frac * H / lam)[0]
    occ = nu / 2 * np.exp(u_x) / (1 + 2 * nu * np.sinh(u_x / 2)**2)
    profile.append((frac * H, u_x * VT, occ))

# ---------- neglected effect: inner layer in series ----------
d_inner = a / 2


def series_case(eps_in):
    """Total voltage, total C, and diffuse voltage at decomposition."""
    Cs = eps_in * eps0 / d_inner
    V_tot = V_ex + sigma_ex / Cs
    C_tot = 1 / np.sqrt(1 / Cs**2 + 2 * (V_tot - V0) / (eps * rho_max))
    h = 0.003 * u_ex
    q_hi, q_lo = [eps * VT / lam * field_ode(u_ex + s * h, nu)
                  for s in (1, -1)]
    C_num = (q_hi - q_lo) / (2 * h * VT + (q_hi - q_lo) / Cs)
    assert abs(C_num / C_tot - 1) < 1e-4
    V_reach = brentq(lambda V: V + sigma_of(V) / Cs - V_decomp, 1e-4, V_decomp)
    return Cs, V_tot, C_tot, V_reach


inner_bulk = series_case(eps_r)
inner_low = series_case(eps_inner_low)

# ---------- neglected effect: dielectric saturation (Langevin dipoles) ----------
N_w = water_molar * 1e3 * NA
dipole = np.sqrt(3 * kT * eps0 * (eps_r - n_squared) / N_w)


def langevin(y):
    return 1 / np.tanh(y) - 1 / y


def displacement(E):
    return n_squared * eps0 * E + N_w * dipole * langevin(dipole * E / kT)


def field_work(E):
    """Integral of E dD from zero field."""
    y = dipole * E / kT
    log_sinh = y + np.log1p(-np.exp(-2 * y)) - np.log(2)
    return (n_squared * eps0 * E**2 / 2
            + N_w * kT * (y * langevin(y) - log_sinh + np.log(y)))


def saturated(V):
    """Wall field, charge and capacitance, for V well above V0."""
    u = V / VT
    lnA = u + np.log(nu / 2) + np.log1p(2 * (1 - nu) / nu * np.exp(-u))
    E = brentq(lambda x: field_work(x) - kT / a**3 * lnA, 1e7, 1e14,
               rtol=1e-13)
    rho = rho_max / (1 + 2 * (1 - nu) / nu * np.exp(-u))
    return E, displacement(E), rho / E


E_sat, sig_sat, C_sat = saturated(V_ex)
area = E_sat * displacement(E_sat) - quad(displacement, 1.0, E_sat,
                                          epsrel=1e-10)[0]
assert abs(area / field_work(E_sat) - 1) < 1e-6
dV = 1e-3
C_sat_num = (saturated(V_ex + dV)[1] - saturated(V_ex - dV)[1]) / (2 * dV)
assert abs(C_sat_num / C_sat - 1) < 1e-4
slope_sat = (np.log(saturated(V_ex * 1.01)[2] / saturated(V_ex / 1.01)[2])
             / (2 * np.log(1.01)))
slope_const = (np.log(cap_formula(u_ex * 1.01, nu)
                      / cap_formula(u_ex / 1.01, nu)) / (2 * np.log(1.01)))
assert abs(slope_const + V_ex / (2 * (V_ex - V0))) < 1e-3
# formal limit: the exponent returns once all dipoles are aligned
slope_limit = np.log(saturated(4e5)[2] / saturated(1e5)[2]) / np.log(4)
assert abs(slope_limit + 0.5) < 5e-3


# ---------- neglected effect: hard-sphere packing (Carnahan-Starling) ----------
v_sphere = np.pi * a**3 / 6
phi_bulk = 2 * c0 * v_sphere


def mu_excess(p):
    return (8 * p - 9 * p**2 + 3 * p**3) / (1 - p)**3


def reduced_pressure(p):
    return p * (1 + p + p**2 - p**3) / (1 - p)**3


def hard_sphere(V):
    u = V / VT
    target = np.log(phi_bulk * np.cosh(u)) + mu_excess(phi_bulk)
    phi = brentq(lambda p: np.log(p) + mu_excess(p) - target, 1e-6, 0.9,
                 xtol=1e-15)
    Pi = kT / v_sphere * (reduced_pressure(phi) - reduced_pressure(phi_bulk))
    sigma = np.sqrt(2 * eps * Pi)
    return phi, sigma, e * phi / v_sphere * np.tanh(u) * eps / sigma


phi_hs, sig_hs, C_hs = hard_sphere(V_ex)
C_hs_num = (hard_sphere(V_ex + dV)[1] - hard_sphere(V_ex - dV)[1]) / (2 * dV)
assert abs(C_hs_num / C_hs - 1) < 1e-4

bjerrum = e**2 / (4 * np.pi * eps * kT)

# ---------- output ----------
print(f"temperature {T:.2f} K, thermal voltage {VT*1e3:.3f} mV")
print(f"relative permittivity {eps_r:.1f}, ion size {a*1e9:.2f} nm")
print(f"bulk concentration {molar:.2f} mol/L = {c0*1e-27:.5f} nm^-3")
print(f"bulk packing nu {nu:.5f}, Debye length {lam*1e9:.4f} nm")
print(f"maximum ion density {1e-27/a**3:.4f} nm^-3")
print(f"offset voltage V0 {V0:.4f} V")
print(f"capacitance at zero voltage {eps/lam*100:.2f} uF/cm2")
print(f"peak: V {V_peak:.4f} V, C {C_peak*100:.2f} uF/cm2")
print("V (V) | C Bikerman | Gouy-Chapman | shifted law | leading (uF/cm2)")
for V in (0.05, 0.1, 0.2, 0.3, 0.5, 1.0):
    u = V / VT
    shifted = f"{cap_shifted(V)*100:.2f}" if V > V0 else "none"
    print(f"{V:.2f} | {cap_formula(u, nu)*eps/lam*100:.2f} | "
          f"{np.cosh(u/2)*eps/lam*100:.4g} | {shifted} | "
          f"{cap_leading(V)*100:.2f}")
print(f"log slope of C from integrated layer, u 1e4 to 4e4: {slope_far:.5f}")
print(f"at diffuse voltage {V_ex:.2f} V (u = {u_ex:.3f}):")
print(f"  C from integrated Poisson equation {C_ode_ex*100:.3f} uF/cm2")
print(f"  charge {sigma_ex*100:.2f} uC/cm2, field {E_ex*1e-8:.3f} MV/cm")
print(f"  excess osmotic pressure {pressure_ex*1e-6:.1f} MPa")
print(f"  layer thickness H {H*1e9:.3f} nm, H/a {H/a:.3f}")
print(f"  local log slope of C {slope_const:.4f}")
print("distance (nm) | potential (V) | counterion site occupancy")
for x, pot, occ in profile:
    print(f"{x*1e9:.3f} | {pot:.4f} | {occ:.4f}")
print(f"inner layer thickness {d_inner*1e9:.2f} nm, in series:")
for name, er, r in (("bulk", eps_r, inner_bulk),
                    ("low", eps_inner_low, inner_low)):
    print(f"  {name} permittivity {er:.1f}: Cs {r[0]*100:.2f} uF/cm2")
    print(f"    total V {r[1]:.3f} V, total C {r[2]*100:.2f} uF/cm2")
    print(f"    diffuse V at total {V_decomp:.1f} V: {r[3]:.4f} V")
print(f"saturation inputs: n^2 {n_squared:.2f}, water {water_molar:.1f} mol/L")
print(f"  fitted dipole {dipole/(1e-21/const.c):.3f} debye")
print(f"  field {E_sat*1e-8:.3f} MV/cm, charge {sig_sat*100:.2f} uC/cm2")
print(f"  wall D/(eps0 E) {sig_sat/(eps0*E_sat):.2f}")
print(f"  C {C_sat*100:.2f} uF/cm2, ratio to constant eps "
      f"{C_sat/cap_shifted(V_ex):.3f}")
print(f"  local log slope {slope_sat:.4f}, formal limit {slope_limit:.4f}")
print(f"hard spheres: wall volume fraction {phi_hs:.4f}")
print(f"  C {C_hs*100:.2f} uF/cm2, ratio to lattice "
      f"{C_hs/cap_shifted(V_ex):.3f}")
print(f"Bjerrum length {bjerrum*1e9:.4f} nm, ratio to ion size {bjerrum/a:.3f}")
print("done: every assertion held")
```

Running it gives:

```
temperature 298.15 K, thermal voltage 25.693 mV
relative permittivity 78.5, ion size 0.70 nm
bulk concentration 0.10 mol/L = 0.06022 nm^-3
bulk packing nu 0.04131, Debye length 0.9620 nm
maximum ion density 2.9155 nm^-3
offset voltage V0 0.0997 V
capacitance at zero voltage 72.25 uF/cm2
peak: V 0.1202 V, C 163.22 uF/cm2
V (V) | C Bikerman | Gouy-Chapman | shifted law | leading (uF/cm2)
0.05 | 101.30 | 109.2 | none | 180.18
0.10 | 156.60 | 258.1 | 2255.27 | 127.41
0.20 | 124.49 | 1772 | 127.21 | 90.09
0.30 | 89.98 | 1.24e+04 | 90.02 | 73.56
0.50 | 63.68 | 6.077e+05 | 63.68 | 56.98
1.00 | 42.46 | 1.022e+10 | 42.46 | 40.29
log slope of C from integrated layer, u 1e4 to 4e4: -0.50010
at diffuse voltage 0.50 V (u = 19.461):
  C from integrated Poisson equation 63.680 uF/cm2
  charge 50.98 uC/cm2, field 7.335 MV/cm
  excess osmotic pressure 187.0 MPa
  layer thickness H 1.091 nm, H/a 1.559
  local log slope of C -0.6245
distance (nm) | potential (V) | counterion site occupancy
0.000 | 0.5000 | 1.0000
0.546 | 0.1997 | 0.9808
1.091 | 0.0809 | 0.3339
1.637 | 0.0412 | 0.0965
2.183 | 0.0227 | 0.0491
inner layer thickness 0.35 nm, in series:
  bulk permittivity 78.5: Cs 198.59 uF/cm2
    total V 0.757 V, total C 48.22 uF/cm2
    diffuse V at total 1.2 V: 0.8488 V
  low permittivity 6.0: Cs 15.18 uF/cm2
    total V 3.859 V, total C 12.26 uF/cm2
    diffuse V at total 1.2 V: 0.1343 V
saturation inputs: n^2 1.78, water 55.3 mol/L
  fitted dipole 4.758 debye
  field 12.582 MV/cm, charge 43.95 uC/cm2
  wall D/(eps0 E) 39.45
  C 37.12 uF/cm2, ratio to constant eps 0.583
  local log slope -1.4484, formal limit -0.5000
hard spheres: wall volume fraction 0.4891
  C 70.03 uF/cm2, ratio to lattice 1.100
Bjerrum length 0.7140 nm, ratio to ion size 1.020
done: every assertion held
```
